# Precursor Exposure for Coating a Deep Cylindrical Hole by Atomic Layer Deposition: a program that tests the result

```python
# Result under test: the exposure that coats a closed cylindrical hole in one
# atomic-layer-deposition cycle, under molecular flow, where each
# patch of surface takes up every molecule that strikes it until the patch is saturated:
#   P t = K sqrt(2 pi m k T) [1 + (19/4) a + (3/2) a^2],   a = L/D.
# D, L: hole diameter and depth; P, T: gas pressure and temperature outside;
# m: molecular mass; K: molecules taken up per wall area at saturation.
# Dimensionless dose = (impinging flux at mouth) * time / K.
# In the numerical model lengths are in units of D and areas in units of the mouth area.
# The formula is approximate at finite a; its quadratic coefficient is the large-a limit.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import toeplitz


def dose_formula(a):
    return 1 + 19 * a / 4 + 1.5 * a**2


def disc_view(u):
    """View factor between equal coaxial discs separated by u diameters."""
    return 1 / (np.sqrt(1 + u * u) + u)**2


def hole(n, h):
    """Exchange areas of n wall rings (height h) and the bottom disc."""
    edge = h * np.arange(n + 1)
    lag = np.arange(n)
    ring = (disc_view(np.abs(lag - 1) * h) - 2 * disc_view(lag * h)
            + disc_view((lag + 1) * h))
    ring[0] = 4 * h - 2 * (1 - disc_view(h))
    exchange = np.zeros((n + 1, n + 1))
    exchange[:n, :n] = toeplitz(ring)
    to_bottom = disc_view(edge[-1] - edge[1:]) - disc_view(edge[-1] - edge[:-1])
    exchange[n, :n] = to_bottom
    exchange[:n, n] = to_bottom
    source = np.append(disc_view(edge[:-1]) - disc_view(edge[1:]),
                       disc_view(edge[-1]))
    area = np.append(np.full(n, 4 * h), 1.0)
    return exchange, area, source


def incident_flux(exchange, area, source, full):
    """Flux on every element when only the saturated elements re-emit."""
    f = np.flatnonzero(full)
    arriving = source.copy()
    if len(f):
        matrix = np.diag(area[f]) - exchange[np.ix_(f, f)]
        arriving = source + exchange[:, f] @ np.linalg.solve(matrix, source[f])
    return arriving / area


def transmission(length, n):
    """Probability that a molecule entering a reflecting tube leaves at the far end."""
    exchange, area, source = hole(n, length / n)
    full = np.ones(n + 1, dtype=bool)
    full[-1] = False
    return incident_flux(exchange, area, source, full)[-1]


def fill_hole(a, h):
    """Saturation dose of each element, advancing from one saturation event to the next."""
    n = int(round(a / h))
    exchange, area, source = hole(n, h)
    coverage = np.zeros(n + 1)
    full = np.zeros(n + 1, dtype=bool)
    saturated_at = np.zeros(n + 1)
    dose = 0.0
    while not full.all():
        flux = incident_flux(exchange, area, source, full)
        unfilled = np.flatnonzero(~full)
        wait = (1 - coverage[unfilled]) / flux[unfilled]
        step = wait.min()
        dose += step
        coverage[unfilled] += flux[unfilled] * step
        done = unfilled[wait <= step * (1 + 1e-12)]
        full[done] = True
        saturated_at[done] = dose
    return saturated_at


def langmuir_dose(a, h, initial_sticking, target=0.95):
    """Dose for target coverage everywhere; sticking = initial_sticking*(1-coverage)."""
    exchange, area, source = hole(int(round(a / h)), h)
    vacant = np.ones(len(area))
    dose = 0.0
    while vacant.max() > 1 - target:
        reflected = 1 - initial_sticking * vacant
        flux = np.linalg.solve(np.diag(area) - exchange * reflected, source)
        lacking = vacant > 1 - target
        step = 0.05 / (initial_sticking * flux[lacking].max())
        vacant *= np.exp(-initial_sticking * flux * step)
        dose += step
    return dose


def monte_carlo_transmission(length, count):
    """Trace diffuse flights in a tube of unit diameter."""
    rng = np.random.default_rng(7)
    r = 0.5 * np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    cos2 = 1 - rng.random(count)
    radial = r * np.cos(phi)
    to_wall = -radial + np.sqrt(radial**2 + 0.25 - r**2)
    z = to_wall * np.sqrt(cos2 / np.maximum(1 - cos2, 1e-300))
    passed = 0
    while len(z):
        passed += np.count_nonzero(z >= length)
        z = z[(z > 0) & (z < length)]
        normal2 = rng.random(len(z))
        axial = np.sqrt(1 - normal2) * np.cos(2 * np.pi * rng.random(len(z)))
        z = z + np.sqrt(normal2) * axial / (1 - axial**2)
    return passed / count


# --- view factors: every molecule leaving an element arrives somewhere
exchange, area, source = hole(100, 0.1)
assert np.allclose(exchange.sum(axis=1) + source, area, atol=1e-12)

# --- mean-square axial flight and long-flight tail, from exact ring exchange
h = 0.05
lag = np.arange(1, 40001)
jump_probability = (disc_view((lag - 1) * h) - 2 * disc_view(lag * h)
                    + disc_view((lag + 1) * h)) / (4 * h)
mean_square = 2 * np.sum(jump_probability * (lag * h)**2)
tail = jump_probability[999] / h * (lag[999] * h)**4
assert abs(mean_square - 2 / 3) < 3e-3   # finite ring height and cut-off of the tail
assert abs(tail - 3 / 8) < 3e-3

# --- transmission probability: exchange equations, Monte Carlo, long-tube slope
w5 = transmission(5, 200)
w5_mc = monte_carlo_transmission(5, 200000)
assert abs(w5 - w5_mc) < 0.004           # more than four statistical deviations
resistance_slope = (1 / transmission(100, 600) - 1 / transmission(50, 300)) / 50
assert abs(resistance_slope - 0.75) < 0.01
lengths = [0.25, 0.5, 1, 2, 3, 5, 10, 20, 50]
w_error = [1 / (1 + 0.75 * x) / transmission(x, 300) - 1 for x in lengths]
worst = int(np.argmax(np.abs(w_error)))
assert abs(w_error[worst]) < 0.14

# --- uptake beyond a saturated section equals its transmission probability
exchange, area, source = hole(200, 0.1)
full = np.arange(201) < 100
flux = incident_flux(exchange, area, source, full)
uptake = np.sum((area * flux)[~full])
assert abs(uptake / transmission(10, 100) - 1) < 1e-8

# --- complete filling without assuming a front or a transmission law
ratios = [5, 10, 20, 30, 40, 80]
history = {a: fill_hole(a, 0.2) for a in ratios}
simulated = {a: history[a].max() for a in ratios}
for a in ratios:
    assert abs(dose_formula(a) / simulated[a] - 1) < 0.15
scaled = [simulated[a] / (1.5 * a**2) for a in ratios]
assert all(x > y for x, y in zip(scaled, scaled[1:]))
quadratic_full = (simulated[40] - 2 * simulated[30] + simulated[20]) / 200
assert abs(quadratic_full - 1.5) < 0.06  # remaining a*ln(a) term has small curvature
front = [history[80][int(round(x / 0.2)) - 1] for x in (20, 40, 60)]
quadratic_front = (front[2] - 2 * front[1] + front[0]) / 800
assert abs(quadratic_front - 1.5) < 0.08
mesh_change = fill_hole(20, 0.1).max() / simulated[20] - 1
assert abs(mesh_change) < 0.03

# --- worked example, round model values
D, L = 100e-9, 4000e-9
T, P = 500.0, 0.1 * const.torr
m, K = 100 * const.atomic_mass, 4e18
film, collision_diameter = 5e-9, 0.7e-9
a = L / D
kT = const.k * T
J = P / np.sqrt(2 * np.pi * m * kT)
flat_time = K / J
wall_dose = 4 * a + 1.5 * a**2
bottom_dose = 1 + 0.75 * a
dose = dose_formula(a)
time = dose * flat_time
exposure = P * time
molecules = K * (np.pi * D * L + np.pi * D**2 / 4)

# sharp front with the computed transmission probability instead of the interpolation
depths = np.linspace(0, a, 41)
resistance = np.array([1.0] + [1 / transmission(x, max(40, int(8 * x)))
                              for x in depths[1:]])
sharp_dose = 4 * simpson(resistance, x=depths) + resistance[-1]

# neglected effects at the example's own numbers
free_path = kT / (np.sqrt(2) * np.pi * collision_diameter**2 * P)
stored = P / kT * np.pi * D**2 * L / 4 / molecules
speed = np.sqrt(8 * kT / (np.pi * m))
knudsen_D = D * speed / 3
diffusion_time = L**2 / (2 * knudsen_D)
a_end = (L - film) / (D - 2 * film)
narrowing = dose_formula(a_end) / dose - 1
sticking = [1.0, 0.1, 0.01]
langmuir = [langmuir_dose(a, 0.25, s) for s in sticking]
assert free_path > 100 * D and stored < 0.01 and diffusion_time < 0.01 * time
assert all(abs(x / dose - 1) < 0.25 for x in langmuir[:2])

print(f"mean-square axial flight / D^2: {mean_square:.4f}")
print(f"flight tail, density*x^4/D^3: {tail:.4f}")
print(f"transmission at l/D=5, exchange equations: {w5:.4f}")
print(f"transmission at l/D=5, Monte Carlo: {w5_mc:.4f}")
print(f"slope of 1/W against l/D, 50 to 100: {resistance_slope:.4f}")
print(f"largest error of interpolated W: {100*w_error[worst]:.1f} %"
      f" at l/D={lengths[worst]}")
for x, s in zip(ratios, scaled):
    print(f"a={x}: dose simulated {simulated[x]:.1f}, formula {dose_formula(x):.1f},"
          f" simulated/(1.5a^2) {s:.3f}")
print(f"quadratic coefficient, complete holes: {quadratic_full:.3f}")
print(f"quadratic coefficient, moving front: {quadratic_front:.3f}")
print(f"dose change on halving ring height, a=20: {100*mesh_change:.2f} %")
print(f"hole diameter D: {D*1e9:.0f} nm")
print(f"hole depth L: {L*1e9:.0f} nm")
print(f"aspect ratio a: {a:.0f}")
print(f"temperature: {T:.0f} K")
print(f"pressure: {P/const.torr:.2f} Torr")
print(f"molecular mass: {m/const.atomic_mass:.0f} u")
print(f"saturation uptake K: {K*1e-18:.1f} nm^-2")
print(f"impinging flux J: {J*1e-18:.4g} nm^-2 s^-1")
print(f"flat-surface time K/J: {flat_time*1e6:.2f} us")
print(f"flat-surface exposure: {P*flat_time/const.torr:.3e} Torr s")
print(f"dimensionless dose, side wall: {wall_dose:.0f}")
print(f"dimensionless dose, bottom: {bottom_dose:.0f}")
print(f"dimensionless dose, total: {dose:.0f}")
print(f"quadratic term alone: {1.5*a**2:.0f}")
print(f"pulse time: {time*1e3:.2f} ms")
print(f"exposure: {exposure/const.torr:.3e} Torr s = {exposure:.3f} Pa s")
print(f"pulse time from simulated dose: {simulated[40]*flat_time*1e3:.2f} ms")
print(f"molecules taken up by the hole: {molecules:.3e}")
print(f"sharp-front dose with computed W: {sharp_dose:.0f}")
print(f"dose at which the bottom saturates: {history[40][-1]:.0f}")
print(f"assumed collision diameter: {collision_diameter*1e9:.1f} nm")
print(f"gas mean free path: {free_path*1e6:.0f} um")
print(f"mean free path / D: {free_path/D:.0f}")
print(f"gas stored in hole / molecules taken up: {stored:.2e}")
print(f"mean molecular speed: {speed:.0f} m/s")
print(f"Knudsen diffusion coefficient: {knudsen_D*1e4:.4f} cm^2/s")
print(f"diffusion time L^2/(2 D_K): {diffusion_time*1e6:.2f} us")
print(f"film thickness for narrowing: {film*1e9:.0f} nm")
print(f"aspect ratio after narrowing: {a_end:.1f}")
print(f"dose increase from narrowing: {100*narrowing:.1f} %")
for s, x in zip(sticking, langmuir):
    print(f"Langmuir dose, 95% coverage, initial sticking {s:g}: {x:.0f}")
print("finished without a failed check")
```

It prints:

```
mean-square axial flight / D^2: 0.6667
flight tail, density*x^4/D^3: 0.3748
transmission at l/D=5, exchange equations: 0.1910
transmission at l/D=5, Monte Carlo: 0.1915
slope of 1/W against l/D, 50 to 100: 0.7486
largest error of interpolated W: 12.2 % at l/D=2
a=5: dose simulated 58.0, formula 62.2, simulated/(1.5a^2) 1.547
a=10: dose simulated 191.4, formula 198.5, simulated/(1.5a^2) 1.276
a=20: dose simulated 684.2, formula 696.0, simulated/(1.5a^2) 1.140
a=30: dose simulated 1476.8, formula 1493.5, simulated/(1.5a^2) 1.094
a=40: dose simulated 2568.2, formula 2591.0, simulated/(1.5a^2) 1.070
a=80: dose simulated 9915.1, formula 9981.0, simulated/(1.5a^2) 1.033
quadratic coefficient, complete holes: 1.494
quadratic coefficient, moving front: 1.499
dose change on halving ring height, a=20: 0.75 %
hole diameter D: 100 nm
hole depth L: 4000 nm
aspect ratio a: 40
temperature: 500 K
pressure: 0.10 Torr
molecular mass: 100 u
saturation uptake K: 4.0 nm^-2
impinging flux J: 1.571e+05 nm^-2 s^-1
flat-surface time K/J: 25.46 us
flat-surface exposure: 2.546e-06 Torr s
dimensionless dose, side wall: 2560
dimensionless dose, bottom: 31
dimensionless dose, total: 2591
quadratic term alone: 2400
pulse time: 65.97 ms
exposure: 6.597e-03 Torr s = 0.880 Pa s
pulse time from simulated dose: 65.39 ms
molecules taken up by the hole: 5.058e+06
sharp-front dose with computed W: 2703
dose at which the bottom saturates: 2047
assumed collision diameter: 0.7 nm
gas mean free path: 238 um
mean free path / D: 2378
gas stored in hole / molecules taken up: 1.20e-05
mean molecular speed: 325 m/s
Knudsen diffusion coefficient: 0.1085 cm^2/s
diffusion time L^2/(2 D_K): 0.74 us
film thickness for narrowing: 5 nm
aspect ratio after narrowing: 44.4
dose increase from narrowing: 22.2 %
Langmuir dose, 95% coverage, initial sticking 1: 2574
Langmuir dose, 95% coverage, initial sticking 0.1: 2591
Langmuir dose, 95% coverage, initial sticking 0.01: 2839
finished without a failed check
```
